Dear colleague,

The calculation of vortex positions with which I begin is \textbf{wrong}. It confuses $f(z)$ with $f(z^*)$ in the overlap with a coherent state, and so it puts the vortices of a rotating rubidium gas at the mirror images of their true places. I will take it to its wrong answer, show you the symptom that exposes it, and locate the faulty line. The repair is the Bargmann--Segal representation, which I then derive and use to find how far the wrong prediction lies from the holes in the density.

\subsection*{The model and the question}

Take non-interacting atoms of mass $m$ that move in a plane, in a round harmonic trap of angular frequency $\omega$. All occupy the same normalised wave function $\Psi$, so the density is proportional to $|\Psi|^2$. The coordinates $x,y$ belong to a frame that turns at the angular velocity $\Omega$, with $0<\Omega<\omega$, and coincides with the laboratory frame at $t=0$. Angles, rotations and circulations count as positive when counterclockwise. In the turning frame the Hamiltonian is $H=H_0-\Omega L$, where
\begin{equation}
H_0=-\frac{\hbar^2}{2m}\nabla^2+\frac{m\omega^2}{2}(x^2+y^2),\qquad L=-i\hbar(x\partial_y-y\partial_x).
\end{equation}
Introduce the length $\ell=\sqrt{\hbar/m\omega}$ and the complex position $z=(x+iy)/\ell=re^{i\varphi}$. A star denotes complex conjugation, and $\partial_z=\ell(\partial_x-i\partial_y)/2$, $\partial_{z^*}=\ell(\partial_x+i\partial_y)/2$. The operators
\begin{equation}\label{eq:ladder}
\begin{aligned}
a&=\tfrac12 z^*+\partial_z, & a^\dagger&=\tfrac12 z-\partial_{z^*},\\
b&=\tfrac12 z+\partial_{z^*}, & b^\dagger&=\tfrac12 z^*-\partial_z
\end{aligned}
\end{equation}
obey $[a,a^\dagger]=[b,b^\dagger]=1$, and the first pair commutes with the second. Multiplying them out gives
\begin{equation}\label{eq:H}
\begin{aligned}
L&=\hbar(a^\dagger a-b^\dagger b),\\
H&=\hbar\omega+\hbar(\omega-\Omega)\,a^\dagger a+\hbar(\omega+\Omega)\,b^\dagger b .
\end{aligned}
\end{equation}
Rapid rotation means that $\Omega$ is close to $\omega$, so that an $a$ quantum costs a small fraction of the energy of a $b$ quantum. I take the gas to be in the lowest Landau level, defined by $b\Psi=0$. Its orthonormal basis is $|n\rangle=(a^\dagger)^n|0\rangle/\sqrt{n!}$, where $|0\rangle$ is the Gaussian annihilated by both $a$ and $b$. Splitting off this Gaussian defines a function $f$:
\begin{equation}\label{eq:Psi}
\Psi=\frac{1}{\ell\sqrt\pi}\,f\,e^{-|z|^2/2}.
\end{equation}
The state $|0\rangle$ has $f=1$. Since the Gaussian vanishes nowhere, the vortices are the zeros of $f$.

Suppose you prepare the state $(|0\rangle-|3\rangle)/\sqrt2$ at $t=0$. By \eqref{eq:H}, and with the common phase $e^{-i\omega t}$ dropped, it evolves into
\begin{equation}\label{eq:state}
|\psi\rangle=\frac{|0\rangle-e^{-3i\theta}|3\rangle}{\sqrt2},\qquad \theta=(\omega-\Omega)t .
\end{equation}
The question is where its vortices are at time $t$. The tool will be the normalised coherent states of the lowest level,
\begin{equation}\label{eq:coh}
|w\rangle=e^{-|w|^2/2}\sum_{n=0}^\infty\frac{w^n}{\sqrt{n!}}\,|n\rangle,\qquad a|w\rangle=w|w\rangle ,
\end{equation}
with $w$ any complex number. Inner products are antilinear in their first argument.

\subsection*{The wrong attempt}

The attempt argues as follows. A coherent state is a Gaussian packet labelled by a complex number, and a position in the plane is a complex number. The overlap with the packet labelled $z$ should therefore be the amplitude at the position $z$, and comparison with \eqref{eq:Psi} suggests
\begin{equation}\label{eq:slip}
\langle z|\psi\rangle=e^{-|z|^2/2}f(z)\qquad\text{(wrong)}.
\end{equation}
I put a tilde on whatever is obtained from this line. Inserting \eqref{eq:state} and \eqref{eq:coh} gives
\begin{equation}\label{eq:fwrong}
\tilde f=\frac{1}{\sqrt2}\left(1-\frac{r^3}{\sqrt6}\,e^{-3i(\varphi+\theta)}\right)\qquad\text{(wrong)}.
\end{equation}
The bracket vanishes when $r^3=\sqrt6$ and $3(\varphi+\theta)$ is a multiple of $2\pi$. The attempt thus finds three vortices, at
\begin{equation}\label{eq:zwrong}
\tilde z_k=\rho\,e^{-i(\theta+2\pi k/3)},\qquad k=0,1,2\qquad\text{(wrong)},
\end{equation}
with $\rho=6^{1/6}$. They form an equilateral triangle that turns clockwise in the rotating frame, at the rate $\omega-\Omega$.

A check of the norm does not expose the mistake. The angular average of $|\tilde f|^2$ is $(1+r^6/6)/2$, so the wave function $\tilde\Psi$ built from it by \eqref{eq:Psi} satisfies
\begin{equation}
\int|\tilde\Psi|^2\,dx\,dy=\int_0^\infty\left(1+\frac{r^6}{6}\right)e^{-r^2}\,r\,dr=1 .
\end{equation}

\subsection*{The symptom}

Look at the triangle from the laboratory. A point at the angle $\varphi$ in the turning frame has the laboratory angle $\varphi+\Omega t$. According to \eqref{eq:zwrong}, the vortices then circle the axis at the angular velocity
\begin{equation}\label{eq:symptom}
\Omega-(\omega-\Omega)=2\Omega-\omega\qquad\text{(wrong)}.
\end{equation}
This is impossible. The laboratory Hamiltonian is $H_0$, and neither $H_0$ nor the initial state contains $\Omega$. In a round trap $\Omega$ specifies the frame in which we describe the motion, and the laboratory motion of a given state cannot depend on that choice.

The angular momentum shows what kind of mistake has been made. By \eqref{eq:H}, the state \eqref{eq:state} has $L=0$ and $L=3\hbar$ with equal probability, so $\langle L\rangle=+3\hbar/2$. But $L=-i\hbar\,\partial_\varphi$, and the second term of \eqref{eq:fwrong} varies as $e^{-3i\varphi}$. The wave function $\tilde\Psi$ therefore has $\langle L\rangle=-3\hbar/2$: the attempt has reversed the rotation of the gas.

In fact $\tilde\Psi$ is not in the lowest level at all. For any differentiable $f$, the definitions \eqref{eq:ladder} give
\begin{equation}\label{eq:CR}
b\left(f\,e^{-|z|^2/2}\right)=(\partial_{z^*}f)\,e^{-|z|^2/2}.
\end{equation}
The condition $b\Psi=0$ is thus the Cauchy--Riemann equation $\partial_{z^*}f=0$, which makes $f$ an entire function of $z$. The polar form of \eqref{eq:fwrong} hides the combination $r^3e^{-3i\varphi}=(z^*)^3$, and $\partial_{z^*}\tilde f=-(\sqrt3/2)\,e^{-3i\theta}(z^*)^2$ does not vanish identically.

You cannot cure this by replacing $\tilde f$ with its complex conjugate. That function is entire and has $\langle L\rangle=+3\hbar/2$, but it has the same zeros as $\tilde f$, so the impossible rate \eqref{eq:symptom} survives.

\subsection*{The faulty line}

The fault is in \eqref{eq:slip}; the steps after it follow from it correctly. To see what belongs there, apply \eqref{eq:ladder} to a wave function with entire $f$:
\begin{equation}\label{eq:action}
\begin{aligned}
a^\dagger\left(f\,e^{-|z|^2/2}\right)&=zf\,e^{-|z|^2/2},\\
a\left(f\,e^{-|z|^2/2}\right)&=\frac{df}{dz}\,e^{-|z|^2/2}.
\end{aligned}
\end{equation}
Starting from $f=1$ and using the first relation $n$ times, we find that $|n\rangle$ is represented by $z^n/\sqrt{n!}$. A state $|\psi\rangle=\sum_n c_n|n\rangle$ therefore has
\begin{equation}\label{eq:series}
f(z)=\sum_{n=0}^\infty c_n e_n(z),\qquad e_n(z)=\frac{z^n}{\sqrt{n!}} .
\end{equation}
The bra $\langle z|$, however, carries the conjugates of the coefficients in \eqref{eq:coh}, so its overlap with $|\psi\rangle$ is a power series in $z^*$. The correct line is
\begin{equation}\label{eq:right}
\langle z|\psi\rangle=e^{-|z|^2/2}f(z^*),\qquad\text{that is,}\qquad f(z)=e^{|z|^2/2}\langle z^*|\psi\rangle .
\end{equation}
What the attempt called $f(z)$ was $f(z^*)$.

The false premise was that the label of a packet is its position. By \eqref{eq:coh} and \eqref{eq:series}, the state $|w\rangle$ is represented by $e^{-|w|^2/2}e^{wz}$, and its density is
\begin{equation}\label{eq:packet}
|\Psi_w|^2=\frac{e^{-|w|^2+wz+w^*z^*-|z|^2}}{\pi\ell^2}=\frac{e^{-|z-w^*|^2}}{\pi\ell^2}.
\end{equation}
The packet labelled $w$ sits at $w^*$. The operators say the same: \eqref{eq:ladder} gives $z=a^\dagger+b$, so within the lowest level the position is represented by $a^\dagger$, whereas the label is the eigenvalue of $a$. To probe the gas at $z$ you need the packet labelled $z^*$.

\subsection*{The mended derivation}

\paragraph{The space.} By \eqref{eq:Psi}, the inner product of two wave functions in the lowest level, represented by $g$ and $f$, is
\begin{equation}\label{eq:inner}
\langle g,f\rangle=\int g(z)^*f(z)\,d\mu(z),\qquad d\mu=e^{-|z|^2}\,\frac{d^2z}{\pi},
\end{equation}
where $d^2z=r\,dr\,d\varphi$ and the integral covers the plane. The Bargmann--Segal space $\mathcal F$ consists of the entire functions of finite norm. For monomials, the angular integral vanishes unless the powers agree, and the radial one is Euler's integral:
\begin{equation}
\int (z^*)^j z^n\,d\mu=2\delta_{jn}\int_0^\infty r^{2n+1}e^{-r^2}dr=n!\,\delta_{jn}.
\end{equation}
The functions $e_n$ are therefore orthonormal.

They are also complete. The Taylor series of an entire function converges uniformly on each disc about the origin, and there the angular integral removes the cross terms of $|f|^2$. Letting the radius grow gives $\|f\|^2=\sum_n|c_n|^2$ by monotone convergence. Conversely, for square-summable coefficients the Cauchy--Schwarz inequality gives
\begin{equation}\label{eq:bound}
\sum_n|c_ne_n(z)|\le e^{|z|^2/2}\Big(\sum_n|c_n|^2\Big)^{1/2},
\end{equation}
so the series \eqref{eq:series} converges for every $z$ and defines an entire function. Hence $\mathcal F$ is a Hilbert space with the orthonormal basis $e_n$.

\paragraph{The operators.} Equation \eqref{eq:action} says that on $\mathcal F$
\begin{equation}
a^\dagger=z,\qquad a=\frac{d}{dz},
\end{equation}
and the product rule gives $[d/dz,z]=1$. On the basis, $ze_n=\sqrt{n+1}\,e_{n+1}$ and $de_n/dz=\sqrt n\,e_{n-1}$. Each operator thus maps $f$ into $\mathcal F$ precisely when $\sum_n n|c_n|^2$ is finite, and I take this as their common domain. For $f$ and $g=\sum_n g_ne_n$ in that domain,
\begin{equation}
\langle g,zf\rangle=\sum_{n=0}^\infty\sqrt{n+1}\,g_{n+1}^*c_n=\Big\langle\frac{dg}{dz},f\Big\rangle .
\end{equation}
Choosing $f=e_n$ shows that the adjoint of $z$, wherever it is defined, produces the coefficients $\sqrt{n+1}\,g_{n+1}$. These must be square-summable, so its domain is no larger than the one stated. Multiplication by $z$ and differentiation are therefore adjoint to each other.

\paragraph{The reproducing kernel.} Summing over the basis gives
\begin{equation}
\sum_{n=0}^\infty e_n(z)\,e_n(w)^*=\sum_{n=0}^\infty\frac{(zw^*)^n}{n!}=e^{zw^*}.
\end{equation}
For fixed $z$, the function $w\mapsto e^{z^*w}$ belongs to $\mathcal F$ and has the coefficients $e_n(z)^*$. Its inner product with $f$ is $\sum_n e_n(z)c_n$, which means
\begin{equation}\label{eq:repro}
f(z)=\int e^{zw^*}f(w)\,d\mu(w).
\end{equation}
The function that extracts the value at $z$ is thus $e^{z^*w}$, which represents $e^{|z|^2/2}|z^*\rangle$. Equation \eqref{eq:repro} is \eqref{eq:right} written as an integral, with the conjugate again in the label.

\paragraph{The map from $L^2(\mathbb R)$.} The operators $q=(a+a^\dagger)/\sqrt2$ and $p=(a-a^\dagger)/(i\sqrt2)$ satisfy $[q,p]=i$. Since $a^\dagger=(q-ip)/\sqrt2$ represents $z$, the coordinates projected onto the lowest level are
\begin{equation}\label{eq:XY}
X=\frac{\ell q}{\sqrt2},\qquad Y=-\frac{\ell p}{\sqrt2}.
\end{equation}
The minus sign makes the plane of the trap the mirror image of the phase plane $(q,p)$. In the Schr\"odinger representation, $p=-i\,\partial_q$, a state is a function $\chi(q)$ in $L^2(\mathbb R)$, and $|n\rangle$ is the Hermite function
\begin{equation}
h_n(q)=\frac{\pi^{-1/4}}{\sqrt{2^nn!}}\,\mathrm H_n(q)\,e^{-q^2/2}.
\end{equation}
We want the map that sends $h_n$ to $e_n$. The generating function of the Hermite polynomials, $\sum_n\mathrm H_n(q)s^n/n!=e^{2qs-s^2}$, taken at $s=z/\sqrt2$, gives its kernel:
\begin{equation}\label{eq:kernel}
A(z,q)=\sum_{n=0}^\infty e_n(z)h_n(q)=\pi^{-1/4}\exp\left(-\frac{z^2+q^2}{2}+\sqrt2\,zq\right).
\end{equation}
For fixed $z$ the series converges in $L^2(\mathbb R)$, because $\sum_n|e_n(z)|^2=e^{|z|^2}$ is finite. It may therefore be integrated term by term against $\chi=\sum_nc_nh_n$, with the result
\begin{equation}\label{eq:U}
f(z)=\int_{-\infty}^\infty A(z,q)\,\chi(q)\,dq=\sum_{n=0}^\infty c_ne_n(z).
\end{equation}
This map takes one orthonormal basis onto another, so it is unitary.

The slip can enter here as well. Comparison of \eqref{eq:kernel} with \eqref{eq:coh} shows that $A(z,q)=e^{|z|^2/2}\langle q|z\rangle$. If you treat \eqref{eq:U} as an overlap with that packet and conjugate the kernel, you get $A(z,q)^*=A(z^*,q)$ and compute $f(z^*)$. The kernel must enter \eqref{eq:U} unconjugated.

\paragraph{The vortices.} For the state \eqref{eq:state}, the series \eqref{eq:series} and its zeros are
\begin{equation}\label{eq:true}
f(z)=\frac{1}{\sqrt2}\left(1-\frac{z^3e^{-3i\theta}}{\sqrt6}\right),\qquad z_k=\rho\,e^{i(\theta+2\pi k/3)}.
\end{equation}
The triangle turns counterclockwise, at $\omega-\Omega$ in the rotating frame and at $\omega$ in the laboratory. The dependence on $\Omega$ has gone, and the factor $e^{3i\varphi}$ restores $\langle L\rangle=+3\hbar/2$. The same rates hold for any pattern in the lowest level of this model: the coefficients evolve as $c_ne^{-in\theta}$, so $f(z)$ becomes $f(ze^{-i\theta})$ and the zeros turn rigidly.

Each zero in \eqref{eq:true} is simple, so the phase of $\Psi$ grows by $2\pi$ along a counterclockwise loop around it that encloses no other zero. The laboratory velocity $(\hbar/m)\nabla\arg\Psi$ then has the circulation $+2\pi\hbar/m$ about each vortex. Reflection reverses the loop, so $\tilde\Psi$ gives $-2\pi\hbar/m$.

\subsection*{The size of the error}

For any state, $\tilde f(z)=f(z^*)$ moves a vortex from $(x,y)$ to $(x,-y)$ and preserves its distance from the axis. If all the $c_n$ are real, then $f(z^*)=f(z)^*$ and the two densities coincide. Neither a radial profile nor a density image of a state with real coefficients can therefore reveal the slip. Our state has real coefficients at $t=0$, and the error in position develops afterwards.

The angles between a predicted vortex and the three true ones are $2\theta+2\pi k/3$. On a circle of radius $R=\rho\ell$, an angle $\delta$ subtends the chord $2R|\sin(\delta/2)|$. The distance to the nearest true vortex is thus $2R\sin\theta$ for $0\le\theta\le\pi/6$ and $2R\sin(\pi/3-\theta)$ for $\pi/6\le\theta\le\pi/3$, and it repeats with period $\pi/3$. In one formula,
\begin{equation}\label{eq:d}
d=2R\,\sin\left(\tfrac13\arcsin|\sin3\theta|\right).
\end{equation}
By \eqref{eq:Psi} and \eqref{eq:true}, the true density on that circle, divided by the density at the centre, is $4e^{-\rho^2}\sin^2[3(\varphi-\theta)/2]$. At a predicted vortex, $\varphi=-\theta$, this ratio should vanish, but it equals
\begin{equation}\label{eq:eta}
\eta=4e^{-\rho^2}\sin^23\theta .
\end{equation}

Now take $^{87}$Rb, with $m=86.909$ amu. As assumed parameters of the model, I choose $\omega/2\pi=10$ Hz and $\Omega/\omega=0.98$; the numbers below belong to this non-interacting model. The oscillator length is $\ell=3.41\,\mu$m, and the vortices lie at $R=4.60\,\mu$m from the axis. Equations \eqref{eq:d} and \eqref{eq:eta} give:

\begin{center}
\begin{tabular}{cccc}
$t$ (s) & $\theta$ (degrees) & $d$ ($\mu$m) & $\eta$\\
\hline
0.1 & 7.20 & 1.15 & 0.0881\\
0.2 & 14.4 & 2.29 & 0.305\\
0.4 & 28.8 & 4.43 & 0.647\\
0.7 & 50.4 & 1.53 & 0.151
\end{tabular}
\end{center}

The error first reaches its maximum at $\theta=\pi/6$, after 0.417 s. There $d=R$: each predicted vortex misses the nearest true one by 4.60 $\mu$m, its whole distance from the axis. The predicted holes then fall on the maxima of the density along the circle, where the gas has 0.650 times its central density. After 0.833 s the two triangles coincide again, so an image at that moment would not distinguish them.

In the laboratory, the attempt makes the pattern turn at $(2\Omega-\omega)/2\pi=9.60$ Hz in place of 10 Hz. The relative error, $2(1-\Omega/\omega)$, is 4.0 per cent and shrinks as $\Omega$ approaches $\omega$. In the rotating frame, the pattern turns at 0.200 Hz and the attempt has the sense reversed.

The error in the energy, by contrast, grows with $\Omega$. The term $(z^*)^3$ in $\tilde\Psi$ carries three $b$ quanta where the true state has three $a$ quanta. By \eqref{eq:H}, the mean energy per atom in the rotating frame, counted from $\hbar\omega$, comes out as $3\hbar(\omega+\Omega)/2$ in place of $3\hbar(\omega-\Omega)/2$. The excess is $3\hbar\Omega$, and for our parameters the wrong value is $(\omega+\Omega)/(\omega-\Omega)=99$ times the true one.

With best regards.